# Counting Minority-Spin Bands and the Moment of Half-Metallic Co2MnSi: a program that tests the result

```python
"""Half-metallic full Heusler compound Co2MnSi: twelve minority bands and M = N_v - 24.

Result under test: with the Fermi level in a minority-spin gap above 12 bands,
the spin moment per formula unit is M = N_v - 24 Bohr magnetons (N_v = valence
electrons per formula unit), which is 5 for Co2MnSi.
Model: one spin, 19 orbitals per cell (Co d, Co d, Mn d, Si p, Si s), energies in eV,
two-centre hopping integrals sigma, pi, delta; lengths in units of the cubic edge.
The model parameters are round numbers; they illustrate the level order at Gamma.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import zeta
from pyscf.data.elements import charge

# ---------- valence electrons from atomic numbers ----------
NOBLE_CORES = (2, 10, 18, 36, 54)


def valence(symbol):
    number = charge(symbol)
    return number - max(core for core in NOBLE_CORES if core < number)


n_valence = 2 * valence("Co") + valence("Mn") + valence("Si")

# ---------- model parameters (eV) ----------
E_CO, E_MN, E_SI_P, E_SI_S = 0.0, 2.0, -4.0, -9.0
CO_CO = (-0.30, 0.20, -0.05)
CO_MN = (-0.60, 0.40, -0.10)
SI_CO = (-0.40, 0.20)

# d orbitals as normalized symmetric traceless matrices: yz, zx, xy, x2-y2, 3z2-r2
Q = np.zeros((5, 3, 3))
for index, (i, j) in enumerate(((1, 2), (2, 0), (0, 1))):
    Q[index, i, j] = Q[index, j, i] = 1 / np.sqrt(2)
Q[3] = np.diag([1, -1, 0]) / np.sqrt(2)
Q[4] = np.diag([-1, -1, 2]) / np.sqrt(6)


def d_components(n):
    """Sigma amplitude and pi vector of each d orbital about the direction n."""
    qn = Q @ n
    along = qn @ n
    return np.sqrt(1.5) * along, np.sqrt(2) * (qn - np.outer(along, n))


def hop_dd(n, integrals):
    sigma, pi, delta = integrals
    s, p = d_components(n)
    ss, pp = np.outer(s, s), p @ p.T
    return sigma * ss + pi * pp + delta * (np.eye(5) - ss - pp)


def hop_pd(n, integrals):
    sigma, pi = integrals
    s, p = d_components(n)
    return sigma * np.outer(n, s) + pi * p.T


# ---------- crystal structure and list of bonds ----------
FCC = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
POS = {"Co1": np.full(3, 0.25), "Co2": np.full(3, 0.75),
       "Mn": np.full(3, 0.5), "Si": np.zeros(3)}
SLOT = {"Co1": slice(0, 5), "Co2": slice(5, 10), "Mn": slice(10, 15), "Si": slice(15, 18)}


def neighbours(first, second, distance):
    found = []
    for cell in itertools.product(range(-3, 4), repeat=3):
        d = POS[second] + np.array(cell) @ FCC - POS[first]
        if abs(np.linalg.norm(d) - distance) < 1e-9:
            found.append(d)
    return found


BONDS = []
coordination = {}
for first, second, distance, kind, values in (
        ("Co1", "Co2", 0.5, hop_dd, CO_CO),
        ("Co1", "Mn", np.sqrt(3) / 4, hop_dd, CO_MN),
        ("Co2", "Mn", np.sqrt(3) / 4, hop_dd, CO_MN),
        ("Si", "Co1", np.sqrt(3) / 4, hop_pd, SI_CO),
        ("Si", "Co2", np.sqrt(3) / 4, hop_pd, SI_CO)):
    vectors = neighbours(first, second, distance)
    coordination[first, second] = len(vectors)
    for d in vectors:
        block = kind(d / np.linalg.norm(d), values)
        BONDS.append((SLOT[first], SLOT[second], d, block))
assert coordination["Co1", "Co2"] == 6
assert coordination["Co1", "Mn"] == 4 and coordination["Si", "Co1"] == 4


def hamiltonian(k=(0, 0, 0), scale=1.0, shift_co=0.0, shift_mn=0.0):
    """Bloch matrix; k in units of 2 pi / cubic edge."""
    h = np.zeros((19, 19), complex)
    for rows, columns, d, block in BONDS:
        h[rows, columns] += scale * np.exp(2j * np.pi * np.dot(k, d)) * block
    h = h + h.conj().T
    onsite = [E_CO - shift_co] * 10 + [E_MN - shift_mn] * 5 + [E_SI_P] * 3 + [E_SI_S]
    return h + np.diag(onsite)


# ---------- symmetry labels at Gamma from the 48 cubic operations ----------
h_gamma = hamiltonian().real
operations, representations = [], []
for order in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        R = np.diag(signs) @ np.eye(3)[list(order)]
        d_rot = np.einsum("aij,ik,bkl,jl->ab", Q, R, Q, R)
        D = np.zeros((19, 19))
        swaps_co = np.prod(R @ np.ones(3)) < 0
        a, b = SLOT["Co1"], SLOT["Co2"]
        if swaps_co:
            D[a, b] = D[b, a] = d_rot
        else:
            D[a, a] = D[b, b] = d_rot
        D[SLOT["Mn"], SLOT["Mn"]] = d_rot
        D[SLOT["Si"], SLOT["Si"]] = R
        D[18, 18] = 1
        assert np.allclose(D @ h_gamma, h_gamma @ D, atol=1e-10)
        operations.append((R, d_rot))
        representations.append(D)
assert len(operations) == 48

CHARACTERS = {
    "a1g": (1, [1.0 for R, m in operations]),
    "eg": (2, [np.trace(m[3:, 3:]) for R, m in operations]),
    "t2g": (3, [np.trace(m[:3, :3]) for R, m in operations]),
    "eu": (2, [np.trace(m[3:, 3:]) * np.linalg.det(R) for R, m in operations]),
    "t1u": (3, [np.trace(R) for R, m in operations])}

levels = {}
for name, (dimension, chi) in CHARACTERS.items():
    assert abs(np.dot(chi, chi) / 48 - 1) < 1e-10      # irreducible
    projector = dimension / 48 * sum(c * D for c, D in zip(chi, representations))
    weight, vectors = np.linalg.eigh(projector)
    subspace = vectors[:, weight > 0.5]
    energies = np.linalg.eigvalsh(subspace.T @ h_gamma @ subspace)
    grouped = energies.reshape(-1, dimension)
    assert np.ptp(grouped, axis=1).max() < 1e-9
    levels[name] = grouped.mean(axis=1)
multiplicity = {name: len(values) for name, values in levels.items()}
assert multiplicity == {"a1g": 1, "eg": 2, "t2g": 2, "eu": 1, "t1u": 2}
assert sum(CHARACTERS[n][0] * m for n, m in multiplicity.items()) == 19


# ---------- closed formulas for the Gamma levels ----------
def mixed_pair(e1, e2, v):
    root = np.hypot((e1 - e2) / 2, v)
    return np.array([(e1 + e2) / 2 - root, (e1 + e2) / 2 + root])


s, p, d = CO_CO
S, P, D_ = CO_MN
v_eg = 4 * np.sqrt(2) * (2 * P / 3 + D_ / 3)
v_t2g = 4 * np.sqrt(2) * (S / 3 + 2 * P / 9 + 4 * D_ / 9)
v_t1u = 4 * np.sqrt(2) * (SI_CO[0] / 3 - 2 * SI_CO[1] / (3 * np.sqrt(3)))
t1u_unmixed = E_CO - 4 * p - 2 * d
formula = {"a1g": np.array([E_SI_S]),
           "eu": np.array([E_CO - 3 * s - 3 * d]),
           "eg": mixed_pair(E_CO + 3 * s + 3 * d, E_MN, v_eg),
           "t2g": mixed_pair(E_CO + 4 * p + 2 * d, E_MN, v_t2g),
           "t1u": mixed_pair(t1u_unmixed, E_SI_P, v_t1u)}
for name in levels:
    assert np.allclose(levels[name], formula[name], atol=1e-9), name

# ---------- count below the empty e_u level, also for changed hopping ----------
minority = np.linalg.eigvalsh(h_gamma)
e_u = levels["eu"][0]
n_minority = int(np.sum(minority < e_u - 1e-6))
gamma_gap = minority[12] - minority[11]
assert n_minority == 12 and gamma_gap > 0.3
for scale in (0.7, 1.3):
    changed = np.linalg.eigvalsh(hamiltonian(scale=scale))
    assert np.sum(changed < scale * e_u - 1e-6) == 12
moment = n_valence - 2 * n_minority

# ---------- whole-zone edges of bands 12 and 13 in this small model ----------
reciprocal = np.linalg.inv(FCC).T
bands = np.array([np.linalg.eigvalsh(hamiltonian(np.array(f) / 8 @ reciprocal))
                  for f in itertools.product(range(8), repeat=3)])
top_12, bottom_13 = bands[:, 11].max(), bands[:, 12].min()


# ---------- common Fermi level: is the moment locked by the gap? ----------
def filling(mu, energies, width):
    return np.clip((mu - energies) / width + 0.5, 0, 1).sum()


def moment_by_filling(exchange, width):
    majority = np.linalg.eigvalsh(hamiltonian(shift_mn=exchange, shift_co=exchange / 3))
    mu = brentq(lambda x: filling(x, majority, width) + filling(x, minority, width)
                - n_valence, -30, 30)
    return filling(mu, majority, width) - filling(mu, minority, width)


NARROW, WIDE = 0.3, 2.0
exchange_grid = np.linspace(0, 5, 101)
m_narrow = np.array([moment_by_filling(x, NARROW) for x in exchange_grid])
m_wide = np.array([moment_by_filling(x, WIDE) for x in exchange_grid])
locked = exchange_grid[np.abs(m_narrow - moment) < 1e-6]
locked_wide = int(np.sum(np.abs(m_wide - moment) < 1e-6))
assert abs(m_narrow[0]) < 1e-6 and m_narrow[-1] > moment + 0.5
assert len(locked) > 5 and np.ptp(locked) > 0.3
assert locked_wide <= 1                                # no plateau without a gap

# ---------- magnetization and size of neglected effects ----------
edge_nm, temperature = 0.565, 300.0
stiffness = 5.0                                        # meV nm^2, rough
spin_orbit = 0.07                                      # eV, rough
cell_nm3 = edge_nm ** 3 / 4
mu_b = const.physical_constants["Bohr magneton"][0]
g_electron = abs(const.physical_constants["electron g factor"][0])
magnetization = moment * mu_b / (cell_nm3 * 1e-27)
kt = const.k * temperature / const.e
magnon_density = zeta(1.5) * (1000 * kt / (4 * np.pi * stiffness)) ** 1.5
q_thermal = np.sqrt(1000 * kt / stiffness)
integral = quad(lambda x: x * x / np.expm1(x * x), 1e-8, 7)[0]
assert abs(q_thermal ** 3 * integral / (2 * np.pi ** 2) / magnon_density - 1) < 1e-5
magnon_loss = 2 * magnon_density * cell_nm3
half_gap = gamma_gap / 2
activation = np.exp(-half_gap / kt)
admixture = (spin_orbit / half_gap) ** 2
co_for_mn = 0.01 * (valence("Co") - valence("Mn"))

# ---------- output ----------
print("Valence electrons Co, Mn, Si:", valence("Co"), valence("Mn"), valence("Si"))
print("Valence electrons per Co2MnSi formula unit:", n_valence)
print("Model on-site energies Co d, Mn d, Si p, Si s (eV):", E_CO, E_MN, E_SI_P, E_SI_S)
print("Co-Co sigma, pi, delta (eV):", *CO_CO)
print("Co-Mn sigma, pi, delta (eV):", *CO_MN)
print("Si p-Co d sigma, pi (eV):", *SI_CO)
print("Number of times each symmetry occurs at Gamma:", multiplicity)
print(f"Mixing element V for eg (eV): {v_eg:.3f}")
print(f"Mixing element V for t2g (eV): {v_t2g:.3f}")
print(f"Mixing element V for t1u (eV): {v_t1u:.3f}")
print(f"Co t1u level before mixing with Si p (eV): {t1u_unmixed:.3f}")
for name, values in levels.items():
    print(f"Gamma levels {name}, {CHARACTERS[name][0]} states each (eV):",
          " ".join(f"{value:.3f}" for value in values))
print("Minority states below the empty e_u level:", n_minority)
print("Minority states left empty:", 19 - n_minority)
print(f"Model gap at Gamma (eV): {gamma_gap:.3f}")
print(f"Whole zone: highest energy of band 12 (eV): {top_12:.3f}")
print(f"Whole zone: lowest energy of band 13 (eV): {bottom_13:.3f}")
print(f"Band 13 minimum minus band 12 maximum (eV): {bottom_13 - top_12:.3f}")
print("Majority electrons per formula unit:", n_valence - n_minority)
print("Spin moment per formula unit (Bohr magnetons):", moment)
print(f"Filling test, level widths narrow and wide (eV): {NARROW} {WIDE}")
print(f"Narrow: moment locked for Mn exchange shift from (eV): {locked[0]:.2f}")
print(f"Narrow: moment locked for Mn exchange shift up to (eV): {locked[-1]:.2f}")
for x in (1.0, 2.0, 2.5, 4.0):
    i = int(np.argmin(abs(exchange_grid - x)))
    print(f"Exchange shift {x:.1f} eV: moment narrow, wide (Bohr magnetons): "
          f"{m_narrow[i]:.3f} {m_wide[i]:.3f}")
print("Wide: number of grid points with the locked moment:", locked_wide)
print(f"Rough cubic lattice parameter (nm): {edge_nm}")
print(f"Volume per formula unit (nm^3): {cell_nm3:.4f}")
print(f"Magnetization (kA/m): {magnetization / 1000:.0f}")
print(f"Magnetization times mu_0 (T): {const.mu_0 * magnetization:.2f}")
print(f"Temperature (K): {temperature:.0f}")
print(f"Thermal energy (eV): {kt:.4f}")
print(f"Rough spin-wave stiffness (meV nm^2): {stiffness}")
print(f"Spin-wave loss of moment (Bohr magnetons): {magnon_loss:.3f}")
print(f"Spin-wave loss (percent): {100 * magnon_loss / moment:.1f}")
print(f"Half of the model Gamma gap (eV): {half_gap:.3f}")
print(f"Boltzmann factor to a minority edge half a gap away: {activation:.1e}")
print(f"Rough spin-orbit energy (eV): {spin_orbit}")
print(f"Order of spin-orbit admixture (percent): {100 * admixture:.1f}")
print(f"Moment with the electron g-factor (Bohr magnetons): {moment * g_electron / 2:.4f}")
print(f"Shift for 1 percent Co on Mn sites, gap kept (Bohr magnetons): {co_for_mn:.2f}")

assert n_valence == 29 and moment == 5
print("ALL CHECKS PASSED")
```

It prints:

```
Valence electrons Co, Mn, Si: 9 7 4
Valence electrons per Co2MnSi formula unit: 29
Model on-site energies Co d, Mn d, Si p, Si s (eV): 0.0 2.0 -4.0 -9.0
Co-Co sigma, pi, delta (eV): -0.3 0.2 -0.05
Co-Mn sigma, pi, delta (eV): -0.6 0.4 -0.1
Si p-Co d sigma, pi (eV): -0.4 0.2
Number of times each symmetry occurs at Gamma: {'a1g': 1, 'eg': 2, 't2g': 2, 'eu': 1, 't1u': 2}
Mixing element V for eg (eV): 1.320
Mixing element V for t2g (eV): -0.880
Mixing element V for t1u (eV): -1.190
Co t1u level before mixing with Si p (eV): -0.700
Gamma levels a1g, 1 states each (eV): -9.000
Gamma levels eg, 2 states each (eV): -1.542 2.492
Gamma levels t2g, 3 states each (eV): 0.256 2.444
Gamma levels eu, 2 states each (eV): 1.050
Gamma levels t1u, 3 states each (eV): -4.384 -0.316
Minority states below the empty e_u level: 12
Minority states left empty: 7
Model gap at Gamma (eV): 0.794
Whole zone: highest energy of band 12 (eV): 0.474
Whole zone: lowest energy of band 13 (eV): 0.000
Band 13 minimum minus band 12 maximum (eV): -0.474
Majority electrons per formula unit: 17
Spin moment per formula unit (Bohr magnetons): 5
Filling test, level widths narrow and wide (eV): 0.3 2.0
Narrow: moment locked for Mn exchange shift from (eV): 1.95
Narrow: moment locked for Mn exchange shift up to (eV): 2.70
Exchange shift 1.0 eV: moment narrow, wide (Bohr magnetons): 1.000 2.308
Exchange shift 2.0 eV: moment narrow, wide (Bohr magnetons): 5.000 3.969
Exchange shift 2.5 eV: moment narrow, wide (Bohr magnetons): 5.000 4.849
Exchange shift 4.0 eV: moment narrow, wide (Bohr magnetons): 9.000 7.384
Wide: number of grid points with the locked moment: 0
Rough cubic lattice parameter (nm): 0.565
Volume per formula unit (nm^3): 0.0451
Magnetization (kA/m): 1028
Magnetization times mu_0 (T): 1.29
Temperature (K): 300
Thermal energy (eV): 0.0259
Rough spin-wave stiffness (meV nm^2): 5.0
Spin-wave loss of moment (Bohr magnetons): 0.062
Spin-wave loss (percent): 1.2
Half of the model Gamma gap (eV): 0.397
Boltzmann factor to a minority edge half a gap away: 2.1e-07
Rough spin-orbit energy (eV): 0.07
Order of spin-orbit admixture (percent): 3.1
Moment with the electron g-factor (Bohr magnetons): 5.0058
Shift for 1 percent Co on Mn sites, gap kept (Bohr magnetons): 0.02
ALL CHECKS PASSED
```
